# Restricted Hartree–Fock for H₂ in a minimal basis: ionic terms and the 1/R dissociation error

The energy needed to split a molecule of the process gas H₂ is the difference between the energy of the separated fragments and the energy of the molecule. The problems below derive both in restricted Hartree–Fock (RHF) theory with one basis function per atom. The RHF energy of the stretched molecule tends to a limit above that of two atoms, and it approaches this limit with a Coulomb tail $-1/(2R)$, although both atoms are neutral.

## Premises and conventions

We use atomic units: lengths are in bohr (0.05292 nm) and energies in hartree (27.211 eV). The zero of energy has all particles at rest and infinitely far apart. The protons are clamped at $\mathbf A$ and $\mathbf B$, a distance $R$ apart, so no vibrational energy is included. The nonrelativistic Hamiltonian is

$$\hat H=\hat h(1)+\hat h(2)+\frac1{r_{12}}+\frac1R,\qquad \hat h=-\frac12\nabla^2-\frac1{r_A}-\frac1{r_B},$$

where $r_A$ and $r_B$ are the distances of an electron from the protons and $r_{12}$ is the distance between the electrons.

The minimal basis consists of a positive, normalised, spherically symmetric function $a$ centred on $\mathbf A$ and its copy $b$ centred on $\mathbf B$. The function $a$ is either a 1s Slater function or a fixed sum of s-type Gaussians. The overlap is $S=\langle a|b\rangle$, with $0<S<1$ at finite $R>0$.

All orbitals are real. One-electron integrals are written $h_{ij}=\langle i|\hat h|j\rangle$. Two-electron integrals are in chemists' notation,

$$(ij|kl)=\iint\frac{i(\mathbf r_1)\,j(\mathbf r_1)\;k(\mathbf r_2)\,l(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2 ,$$

which is the electrostatic interaction energy of the charge distributions $ij$ and $kl$. In RHF both electrons occupy the same spatial orbital with opposite spins, and the energy is made stationary with respect to that orbital.

## Problem 1. Orbitals and the energy of a determinant

*Build two orthonormal orbitals from $a$ and $b$ that are even and odd under reflection in the plane midway between the protons. Find the energy when one of them is doubly occupied.*

**Solution.** The reflection exchanges $a$ and $b$, so $a+b$ is even and $a-b$ is odd. Their squared norms are $2(1+S)$ and $2(1-S)$, and their overlap is $\langle a|a\rangle-\langle b|b\rangle=0$. The orbitals $\sigma_g$ and $\sigma_u$, written $g$ and $u$ for short, are therefore

$$g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}}. \tag{1}$$

The Slater determinant with two electrons in a normalised orbital $\varphi$ factorises into a spatial part and a singlet spin part:

$$\varphi(1)\varphi(2)\;\frac{\uparrow(1)\downarrow(2)-\downarrow(1)\uparrow(2)}{\sqrt2}.$$

Since $\hat H$ does not act on spin, the spin factor integrates to one, and we omit it from here on. Each of the two operators $\hat h$ contributes $h_{\varphi\varphi}$, and $1/r_{12}$ contributes the repulsion of two clouds of density $\varphi^2$:

$$E[\varphi]=2h_{\varphi\varphi}+(\varphi\varphi|\varphi\varphi)+\frac1R. \tag{2}$$

With $J_{gg}=(gg|gg)$ and $J_{uu}=(uu|uu)$, the two cases are

$$E_g=2h_{gg}+J_{gg}+\frac1R,\qquad E_u=2h_{uu}+J_{uu}+\frac1R. \tag{3}$$

## Problem 2. Self-consistency from symmetry

*Show that $g$ is an RHF solution at every $R$. Give conditions under which it has the lowest energy of all real orbitals in the basis.*

**Solution.** Every real normalised orbital in the basis has the form $\varphi=g\cos\theta+u\sin\theta$. Its density is

$$\varphi^2=g^2\cos^2\theta+u^2\sin^2\theta+2gu\sin\theta\cos\theta .$$

Both $\hat h$ and $1/r_{12}$ are unchanged by the reflection, so an integral with an odd number of factors $u$ equals its own negative and vanishes. Define $t=\sin^2\theta$, $J_{gu}=(gg|uu)$ and $K_{gu}=(gu|gu)$. Equation (2) becomes

$$E(\theta)=2(1-t)h_{gg}+2t\,h_{uu}+(1-t)^2J_{gg}+t^2J_{uu}+t(1-t)(2J_{gu}+4K_{gu})+\frac1R .$$

Substituting $(1-t)^2=(1-t)-t(1-t)$ and $t^2=t-t(1-t)$ gives

$$E(\theta)=E_g+t\,(E_u-E_g)+t(1-t)\,\Gamma,\qquad \Gamma=2J_{gu}+4K_{gu}-J_{gg}-J_{uu}. \tag{4}$$

The energy depends on $\theta$ through $t$, and $dt/d\theta=\sin2\theta$ vanishes at $\theta=0$. Hence $g$ is a stationary solution at every $R$, and no iteration is needed to find it. Because $0\le t\le1$, it is a lowest solution whenever $E_u\ge E_g$ and $\Gamma\ge0$. From here on "the RHF energy" means $E_g$; Problems 5 and 9 check the two conditions at dissociation and at the bonded distance.

## Problem 3. Covalent and ionic terms

*Expand the RHF wavefunction in $a$ and $b$. Compare the coefficient of the terms with one electron on each atom to that of the terms with both electrons on one atom.*

**Solution.** Inserting (1) into $\Psi=g(1)g(2)$ gives

$$\Psi=\frac{[a(1)b(2)+b(1)a(2)]+[a(1)a(2)+b(1)b(2)]}{2(1+S)}. \tag{5}$$

The first bracket is called covalent: it places one electron on each proton. The second is called ionic: it describes H⁻H⁺ and H⁺H⁻. Each bracket has the squared norm $2(1+S^2)$, so the normalised functions are

$$\Phi_{\rm cov}=\frac{a(1)b(2)+b(1)a(2)}{\sqrt{2(1+S^2)}},\qquad \Phi_{\rm ion}=\frac{a(1)a(2)+b(1)b(2)}{\sqrt{2(1+S^2)}} .$$

In terms of these,

$$\Psi=c\,(\Phi_{\rm cov}+\Phi_{\rm ion}),\qquad c=\frac{\sqrt{(1+S^2)/2}}{1+S}. \tag{6}$$

**The covalent and ionic coefficients are equal at every $R$.** The shape of $a$ changes $S$ and thus the common factor $c$, but it leaves the ratio at one.

At finite $R$ the two functions overlap, with $\langle\Phi_{\rm cov}|\Phi_{\rm ion}\rangle=2S/(1+S^2)$, so $c^2$ is not a probability. For $S\to0$ they become orthogonal and $c^2\to1/2$: the separated system is an ion pair with probability one half.

A statement about probabilities at any $R$ follows from $\Psi^2=g^2(1)\,g^2(2)$. This product form makes the two electron positions statistically independent. Each electron is on either side of the midplane with probability $1/2$, so both are on the same side with probability $1/4+1/4=1/2$, however long the bond is.

## Problem 4. The energy in atomic integrals

*Express the quantities in (3) and (4) through integrals over $a$ and $b$.*

**Solution.** Define the energy of one hydrogen atom in this basis, and the potential of its electron cloud at the other proton:

$$\varepsilon=E(\mathrm H)=\Big\langle a\Big|-\frac12\nabla^2-\frac1{r_A}\Big|a\Big\rangle,\qquad v=\Big\langle a\Big|\frac1{r_B}\Big|a\Big\rangle .$$

Then $h_{aa}=h_{bb}=\varepsilon-v$, and (1) gives

$$h_{gg}=\frac{h_{aa}+h_{ab}}{1+S},\qquad h_{uu}=\frac{h_{aa}-h_{ab}}{1-S}. \tag{7}$$

Reflection symmetry and the reality of the functions leave four distinct two-electron integrals:

| Symbol | Integral | Meaning |
|---|---|---|
| $U$ | $(aa\vert aa)=(bb\vert bb)$ | repulsion of two electrons on one atom |
| $C$ | $(aa\vert bb)$ | repulsion of electrons on different atoms |
| $L$ | $(aa\vert ab)=(bb\vert ab)$ | atomic cloud with overlap cloud |
| $X$ | $(ab\vert ab)$ | overlap cloud with itself |

The three orbital products are

$$g^2=\frac{a^2+b^2+2ab}{2(1+S)},\qquad u^2=\frac{a^2+b^2-2ab}{2(1-S)},\qquad gu=\frac{a^2-b^2}{2\sqrt{1-S^2}} .$$

In the interaction of $a^2+b^2\pm2ab$ with itself, the part $a^2+b^2$ gives $2U+2C$, the part $2ab$ gives $4X$, and the cross terms give $\pm8L$. Dividing by $4(1\pm S)^2$ yields

$$J_{gg}=\frac{U+C+4L+2X}{2(1+S)^2},\qquad J_{uu}=\frac{U+C-4L+2X}{2(1-S)^2}. \tag{8}$$

In the interaction of $g^2$ with $u^2$ the cross terms cancel and $4X$ changes sign. The interaction of $a^2-b^2$ with itself is $2U-2C$. Therefore

$$J_{gu}=\frac{U+C-2X}{2(1-S^2)},\qquad K_{gu}=\frac{U-C}{2(1-S^2)}. \tag{9}$$

The RHF energy at any bond length is

$$E_g=\frac{2(\varepsilon-v+h_{ab})}{1+S}+\frac{U+C+4L+2X}{2(1+S)^2}+\frac1R. \tag{10}$$

## Problem 5. The limit of large separation

*Find the form of (10) at large $R$ with the function $a$ held fixed, and trace each term to the covalent or the ionic part of the wavefunction.*

**Solution.** Write $\simeq$ for equality up to terms that fall at least exponentially with $R$, apart from factors that are powers of $R$. The one-centre integrals $\varepsilon$ and $U$ do not depend on $R$. The other integrals fall into two groups.

The first group contains the product of $a$ with $b$ or with its derivatives. Every point of space is at least $R/2$ from one of the protons, and there the function centred on that proton is exponentially small. The Coulomb singularities are integrable, so

$$S\simeq0,\qquad h_{ab}\simeq0,\qquad L\simeq0,\qquad X\simeq0 .$$

The second group consists of $v$ and $C$. By Gauss's law, a spherical shell of unit charge and radius $r'$ has the potential $1/r$ outside and $1/r'$ inside. Summing the shells of the cloud $a^2$, counted as a positive unit charge, gives

$$V_a(r)=\frac1r-\int_r^\infty4\pi r'^2a^2(r')\Big(\frac1r-\frac1{r'}\Big)\,dr'. \tag{11}$$

The integral is exponentially small at large $r$, so $v=V_a(R)\simeq1/R$. To evaluate $C$, cut each cloud at radius $R/2$. The inner parts do not overlap and repel as point charges, and the charge outside is exponentially small. Hence $C\simeq1/R$.

Equations (7) and (8) now give $h_{gg}\simeq\varepsilon-1/R$ and $J_{gg}\simeq U/2+1/(2R)$. The energy is

$$E_g\simeq2\varepsilon-\frac2R+\frac U2+\frac1{2R}+\frac1R ,$$

that is,

$$\boxed{E_g\simeq2E(\mathrm H)+\frac{(aa|aa)}2-\frac1{2R}} \tag{12}$$

The limit $E_\infty=2\varepsilon+U/2$ lies above the energy of two atoms in the same basis, because $U$ is the integral of a positive function.

To trace the terms, evaluate the two parts of (6) separately. In $\Phi_{\rm cov}$ each electron is attracted by the other proton ($-2/R$ in total), the electrons repel ($+1/R$) and the protons repel ($+1/R$). In $\Phi_{\rm ion}$ both electrons are attracted by the bare proton ($-2/R$), the protons repel ($+1/R$), and the electrons repel on one atom ($U$). Thus

$$E_{\rm cov}\simeq2\varepsilon,\qquad E_{\rm ion}\simeq2\varepsilon+U-\frac1R. \tag{13}$$

Here $U$ is the energy needed to move an electron from one atom to another at infinite distance with $a$ unchanged, and $-1/R$ is the attraction of the resulting ions. The matrix element between the two functions contains the product $ab$ and is exponentially small. With $c^2\simeq1/2$, the RHF energy is the average of the two energies in (13), which reproduces (12).

Both the offset $U/2$ and the tail $-1/(2R)$ therefore come from the ionic half of the wavefunction. The tail implies an attractive force of magnitude $1/(2R^2)$. It involves no net charge transfer, since the electron density $2g^2\simeq a^2+b^2$ leaves each atom neutral.

The same limits give $E_u\simeq E_g$ and $\Gamma\simeq2(U-1/R)$. For $R\to\infty$ the conditions of Problem 2 hold, with $\Gamma\to2U>0$, so no other real orbital in the basis lowers the limit.

## Problem 6. Slater functions and the best exponent

*Evaluate $E_\infty$ for $a=\sqrt{\zeta^3/\pi}\,e^{-\zeta r}$. Take first $\zeta=1$, then the exponent that minimises $E_\infty$. Compare with two ground-state hydrogen atoms, whose energy is $-1$ hartree.*

**Solution.** The radial integrals follow from $\int_0^\infty r^ne^{-kr}dr=n!/k^{n+1}$. Since $|\nabla a|=\zeta a$, the kinetic energy is $\zeta^2/2$. The mean of $1/r$ is $4\zeta^3/(2\zeta)^2=\zeta$. Hence

$$\varepsilon=\frac{\zeta^2}2-\zeta .$$

For this function (11) gives

$$V_a(r)=\frac1r-\Big(\zeta+\frac1r\Big)e^{-2\zeta r}.$$

The on-site repulsion is the energy of a second cloud $a^2$ in this potential:

$$U=4\zeta^3\int_0^\infty\Big[r\,e^{-2\zeta r}-(\zeta r^2+r)\,e^{-4\zeta r}\Big]dr=\zeta-\frac\zeta8-\frac\zeta4=\frac{5\zeta}8 .$$

Inserting both results and completing the square gives

$$E_\infty(\zeta)=\zeta^2-2\zeta+\frac{5\zeta}{16}=\Big(\zeta-\frac{27}{32}\Big)^2-\Big(\frac{27}{32}\Big)^2. \tag{14}$$

For $\zeta=1$ the function $a$ is the hydrogen ground state, $2\varepsilon=-1$, and

$$E_\infty=-\frac{11}{16}\ \text{hartree}.$$

The whole error of $5/16$ hartree, or 8.50 eV, is the ionic term $U/2$.

The minimum of (14) lies at $\zeta=27/32$, where

$$E_\infty=-\Big(\frac{27}{32}\Big)^2\ \text{hartree},$$

which is -0.712 hartree. The smaller exponent spreads the cloud and reduces $U$, at the price of a higher atomic energy. The limit remains 7.84 eV above $-1$ hartree. The coefficient of the tail in (12) does not contain $\zeta$, so a change of exponent leaves the tail in place.

## Problem 7. Releasing the ionic coefficient

*Keep the basis, but allow the configuration interaction (CI) wavefunction $g(1)g(2)-\lambda\,u(1)u(2)$ with $\lambda$ chosen variationally. Show that the offset and the tail both disappear.*

**Solution.** From (1), $u(1)u(2)$ is the ionic bracket of (5) minus the covalent bracket, divided by $2(1-S)$. The covalent bracket therefore has the coefficient $1/[2(1+S)]+\lambda/[2(1-S)]$, and the ionic bracket has the same expression with $-\lambda$. The ratio of ionic to covalent coefficient is

$$\eta=\frac{(1-S)-\lambda(1+S)}{(1-S)+\lambda(1+S)}. \tag{15}$$

RHF is the case $\lambda=0$, $\eta=1$.

The two configurations are orthonormal. The one-electron operators do not couple them because $\langle g|u\rangle=0$, and $1/r_{12}$ couples them through $K_{gu}$. The Hamiltonian matrix is

$$\begin{pmatrix}E_g&K_{gu}\\K_{gu}&E_u\end{pmatrix}.$$

With $\Delta=(E_u-E_g)/2$, its lower eigenvalue and the corresponding mixing coefficient are

$$E_{\rm CI}=E_g+\Delta-\sqrt{\Delta^2+K_{gu}^2},\qquad \lambda=\frac{E_g-E_{\rm CI}}{K_{gu}}. \tag{16}$$

At large $R$ we have $\Delta\simeq0$, and (9) gives

$$K_{gu}\simeq\frac U2-\frac1{2R}>0 .$$

This is the same expression as the RHF error in (12). Consequently

$$E_{\rm CI}\simeq E_g-K_{gu}\simeq2\varepsilon,\qquad \lambda\to1,\qquad \eta\to0 .$$

The same two basis functions now yield two neutral atoms with no $1/R$ term. The error in (12) is thus caused by the restriction to one doubly occupied orbital, which fixes $\eta=1$.

## Problem 8. Integrals over Gaussians

*Derive the integrals needed in (10) when $a$ is a sum of normalised Gaussians $G_\alpha(\mathbf r)=(2\alpha/\pi)^{3/4}e^{-\alpha r^2}$.*

**Solution.** Take two Gaussians with exponents $\alpha$ and $\beta$ at centres $\mathbf M$ and $\mathbf N$, a distance $D$ apart. Each centre is $\mathbf A$ or $\mathbf B$, so $D$ is $0$ or $R$. Completing the square in the exponent gives

$$G_\alpha(\mathbf r-\mathbf M)\,G_\beta(\mathbf r-\mathbf N)=s\,\Big(\frac p\pi\Big)^{3/2}e^{-p|\mathbf r-\mathbf P|^2},$$

with

$$p=\alpha+\beta,\quad \mu=\frac{\alpha\beta}p,\quad \mathbf P=\frac{\alpha\mathbf M+\beta\mathbf N}p,\quad s=\Big(\frac{2\sqrt{\alpha\beta}}p\Big)^{3/2}e^{-\mu D^2}. \tag{17}$$

The product is a spherical cloud of total charge $s$ centred at $\mathbf P$, so $s$ is the overlap integral.

For the kinetic energy, the Laplacian acting on the second Gaussian can be replaced by the Laplacian with respect to its centre $\mathbf N$ and taken outside the integral. Since $\nabla_N^2e^{-\mu D^2}=(4\mu^2D^2-6\mu)e^{-\mu D^2}$, the kinetic integral is

$$-\frac12\nabla_N^2\,s=\mu\,(3-2\mu D^2)\,s. \tag{18}$$

The shell sum (11), applied to a unit Gaussian cloud of exponent $p$, gives the potential at distance $x$ from its centre:

$$f(p,x)=\frac{\operatorname{erf}(\sqrt p\,x)}x,\qquad f(p,0)=2\sqrt{\frac p\pi}. \tag{19}$$

The attraction to proton A is therefore $-s\,f(p,|\mathbf P-\mathbf A|)$, and likewise for B.

A two-electron integral is the interaction of two such clouds, $(s,p,\mathbf P)$ and $(s',p',\mathbf P')$. The difference $\mathbf r_1-\mathbf r_2$ of two independent Gaussian variables is again Gaussian. Its mean is $\mathbf P-\mathbf P'$ and the variances add, so its exponent is $pp'/(p+p')$. The mean of $1/r_{12}$ then follows from (19), and the integral is

$$s\,s'\,f\Big(\frac{pp'}{p+p'},\,|\mathbf P-\mathbf P'|\Big). \tag{20}$$

An integral over $a$ and $b$ is the sum of these expressions, each weighted by the product of the expansion coefficients. With three Gaussians per function, a one-electron integral has $3^2$ terms and a two-electron integral has $3^4$.

## Problem 9. STO-3G at the bonded distance

*The STO-3G basis represents a 1s Slater function of exponent $\zeta$ by three Gaussians,*

$$a=\mathcal N\sum_{i=1}^3d_i\,G_{\alpha_i},\qquad \alpha_i=\zeta^2\alpha_i^{(1)},$$

*where $\mathcal N$ normalises the sum. The basis is defined by the following given values.*

| $i$ | $\alpha_i^{(1)}$ (bohr⁻²) | $d_i$ |
|---|---|---|
| 1 | 0.109818 | 0.444635 |
| 2 | 0.405771 | 0.535328 |
| 3 | 2.22766 | 0.154329 |

*For $\zeta$ = 1.24 and $R$ = 1.4 bohr, find the RHF energy, check that it is the minimum, and compare the wavefunction with the CI result.*

**Solution.** The scaled exponents are 0.1689, 0.6239 and 3.425 bohr⁻². Summing (17) to (20) gives the overlap $S$ = 0.6593 and the atomic integrals on the left of the table. Equations (7) to (9) convert them into the orbital integrals on the right.

| Atomic integral | Value (hartree) | Orbital integral | Value (hartree) |
|---|---|---|---|
| $\varepsilon$ | -0.4666 | $h_{gg}$ | -1.2528 |
| $v$ | 0.6538 | $h_{uu}$ | -0.4756 |
| $h_{ab}$ | -0.9584 | $J_{gg}$ | 0.6746 |
| $U$ | 0.7746 | $J_{uu}$ | 0.6975 |
| $C$ | 0.5697 | $J_{gu}$ | 0.6636 |
| $L$ | 0.4441 | $K_{gu}$ | 0.1813 |
| $X$ | 0.2970 | | |

The three terms of $E_g$ in (3) are $2h_{gg}$ = -2.5056, $J_{gg}$ = 0.6746 and $1/R$ = 0.7143 hartree. Their sum is

**$E_g$ = -1.1167 hartree.**

The quantities in (4) are $E_u-E_g$ = 1.5773 hartree and $\Gamma$ = 0.6801 hartree. Both are positive, so $g$ is the lowest real RHF orbital at this distance.

In (6), the covalent and ionic functions share the coefficient $c$ = 0.5104, and their mutual overlap is 0.9191. Equations (15) and (16) give $\lambda$ = 0.113 and $\eta$ = 0.288, with $E_{\rm CI}$ = -1.1373 hartree. Releasing the ratio $\eta$ from its RHF value of one therefore lowers the energy by 0.560 eV at this distance.

## Problem 10. STO-3G at dissociation

*Keep the basis of Problem 9 and stretch the bond. Find the RHF limit, test (12) against the full expression (10), and determine the effect on the energy needed to separate the atoms from $R$ = 1.4 bohr.*

**Solution.** Two separate atoms in this basis have the energy $2\varepsilon$ = -0.9332 hartree. The ionic offset is $U/2$ = 0.3873 hartree, so the RHF limit is

**$E_\infty$ = -0.5459 hartree.**

The table compares the full RHF energy with its asymptotic form and with the CI energy. All energies are in hartree.

| $R$ (bohr) | $E_g$ from (10) | Asymptote (12) | $E_{\rm CI}$ from (16) |
|---|---|---|---|
| 1.4 | -1.1167 | -0.9030 | -1.1373 |
| 3 | -0.8853 | -0.7125 | -0.9852 |
| 6 | -0.6451 | -0.6292 | -0.9334 |
| 10 | -0.5960 | -0.5959 | -0.9332 |
| 20 | -0.5709 | -0.5709 | -0.9332 |
| $\infty$ | -0.5459 | -0.5459 | -0.9332 |

At 3 bohr the RHF energy is already above that of two separate atoms, while the CI energy is below it. At 20 bohr, or 1.06 nm, the RHF energy agrees with (12) to the printed digits, and the CI energy agrees with $2\varepsilon$. The RHF energy there is still 0.680 eV below its own limit. For the tail $1/(2R)$ to fall to a chosen tolerance of 10 meV, the protons must be 72.0 nm apart.

The distance of $E_\infty$ from the value $-1$ hartree of two ground-state atoms splits into three parts. With the Slater-function energy $\varepsilon_S=\zeta^2/2-\zeta$ from Problem 6,

$$E_\infty+1=(\zeta-1)^2+2(\varepsilon-\varepsilon_S)+\frac U2 .$$

The first part, 0.0576 hartree, comes from using $\zeta$ = 1.24 for a free atom. The second, 0.0092 hartree, comes from replacing the Slater function by three Gaussians. The third, 0.3873 hartree, is the ionic term, and it exceeds the other two together.

The separation energy depends on which energy is assigned to the fragments:

| Molecule | Fragments | Expression | Separation energy (eV) |
|---|---|---|---|
| RHF | two atoms computed separately | $2\varepsilon-E_g$ | 4.99 |
| RHF | RHF curve at $R\to\infty$ | $E_\infty-E_g$ | 15.53 |
| CI | CI curve at $R\to\infty$ | $2\varepsilon-E_{\rm CI}$ | 5.55 |

Following the RHF curve to infinity gives 3.11 times the separation energy obtained from the same molecular energy and separately computed atoms. The difference between the two, 10.54 eV, is $(aa|aa)/2$: the on-site repulsion of two electrons, multiplied by the probability of one half with which the RHF wavefunction puts them on the same atom.